# Saturation of a Step Meander Just above the Critical Period: a numerical check

```python
"""
Result under test: for u_t = -u_xx - u_xxxx + (u_x)^2/2 with period 2*pi*p,
p slightly above 1, the fundamental cosine amplitude A obeys
    A' = s A - A^3/48,   s = k^2 - k^4,   k = 1/p,
up to higher order in s. B is the amplitude of the second harmonic.
The full equation is solved on a grid and compared with this law.
A curved-step diffusion problem then supplies physical scales:
x_s diffusion length, V step speed, g = (evaporation rate)*(capillary length)/V,
q = wave number * x_s.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import fsolve
from scipy.constants import k as k_boltzmann, e as charge

n_grid = 32
theta = 2 * np.pi * np.arange(n_grid) / n_grid
harmonic = np.arange(n_grid // 2 + 1)


def full_rhs(u, k):
    """Right side of the full equation, derivatives taken by FFT."""
    uh = np.fft.rfft(u)
    dh = 1j * k * harmonic * uh
    dh[-1] = 0
    ux = np.fft.irfft(dh, n_grid)
    linear = np.fft.irfft(((k * harmonic)**2 - (k * harmonic)**4) * uh, n_grid)
    return linear + ux**2 / 2


def cosine_part(f, n):
    return 2 * np.mean(f * np.cos(n * theta))


def evolve(u0, k, times, rtol=1e-8, atol=1e-11):
    def shape_rhs(t, u):
        f = full_rhs(u, k)
        return f - f.mean()
    sol = solve_ivp(shape_rhs, (0, times[-1]), u0, method="Radau",
                    t_eval=times, rtol=rtol, atol=atol)
    assert sol.success
    return sol.y.T


n_modes = 8
cosines = np.array([np.cos(n * theta) for n in range(1, n_modes + 1)])


def mode_rates(coef, k):
    return 2 * cosines @ full_rhs(coef @ cosines, k) / n_grid


def steady_state(p):
    k = 1 / p
    s = k**2 - k**4
    guess = np.zeros(n_modes)
    guess[0], guess[1] = np.sqrt(48 * s), -s
    coef = fsolve(mode_rates, guess, args=(k,), xtol=1e-13)
    assert np.max(np.abs(mode_rates(coef, k))) < 1e-9
    assert abs(coef[0]) > 0.5 * guess[0]
    return k, s, coef


# Saturated amplitude, including the first correction in s
print("Steady states of the full equation (dimensionless)")
for p in (1.05, 1.02, 1.005, 1.001):
    k, s, coef = steady_state(p)
    ratio = coef[0]**2 / (48 * s)
    print(f"p={p:.3f} s={s:.6f} A={coef[0]:.6f} "
          f"sqrt(48s)={np.sqrt(48*s):.6f} (1-A^2/48s)/s={(1-ratio)/s:.4f}")
    assert abs(ratio - 1) < 0.5 * s
assert abs((1 - ratio) / s - 7 / 24) < 0.01
print(f"predicted limit of last column 7/24 = {7/24:.4f}")
assert abs(coef[1] / coef[0]**2 + 1 / 48) < 2e-4

# Relaxation rate of the saturated state, among even disturbances
k, s, coef = steady_state(1.005)
step = 1e-5
jac = np.array([(mode_rates(coef + step * d, k) - mode_rates(coef - step * d, k))
                / (2 * step) for d in np.eye(n_modes)]).T
slowest = np.max(np.linalg.eigvals(jac).real)
assert abs(slowest / (-2 * s) - 1) < 0.05
print(f"p=1.005: slowest rate/(-2s) = {slowest/(-2*s):.4f}")

# Cubic coefficient away from k=1, measured on a small slaved solution
p = 1.05
k, s, coef = steady_state(p)
u = evolve(0.05 * np.cos(theta), k, [3.0], 1e-11, 1e-14)[-1]
amp = cosine_part(u, 1)
cubic = (cosine_part(full_rhs(u, k), 1) / amp - s) / amp**2
cubic_formula = -k**2 / (8 * (7 * k**2 - 1))
assert abs(cubic / cubic_formula - 1) < 2e-3
print(f"p=1.05 cubic coefficient: measured {cubic:.6f}, "
      f"formula {cubic_formula:.6f}, -1/48 = {-1/48:.6f}")

# Quintic coefficient and harmonics at k=1
u = evolve(1.2 * np.cos(theta), 1.0, [5.0], 1e-11, 1e-14)[-1]
amp = cosine_part(u, 1)
rate = cosine_part(full_rhs(u, 1.0), 1)
quintic = (rate / amp**3 + 1 / 48) / amp**2
assert abs(quintic * (-18432) - 1) < 0.03
b_fourth = (cosine_part(u, 2) + amp**2 / 48) / amp**4
assert abs(b_fourth * (-27648) - 1) < 0.05
assert abs(cosine_part(u, 3) / amp**3 * 3456 - 1) < 0.03
print(f"k=1 quintic coefficient: measured {quintic:.4e}, "
      f"formula {-1/18432:.4e}")

# Time course compared with the solution of the amplitude equation
scaled_errors = []
for p_test in (1.05, 1.005):
    kt = 1 / p_test
    st = kt**2 - kt**4
    a0 = 0.1 * np.sqrt(48 * st)
    times = np.linspace(0, 6 / st, 61)
    states = evolve(a0 * np.cos(theta) - a0**2 / 48 * np.cos(2 * theta), kt, times)
    numeric = np.array([cosine_part(v, 1) for v in states])
    law = np.sqrt(48 * st / (1 + (48 * st / a0**2 - 1) * np.exp(-2 * st * times)))
    error = np.max(np.abs(numeric - law)) / np.sqrt(48 * st)
    scaled_errors.append(error / st)
    print(f"p={p_test:.3f} largest time-course error/sqrt(48s) = {error:.5f}")
    if p_test == 1.05:
        print("p=1.05 time course: t, A full equation, A amplitude law")
        for i in (0, 10, 20, 30, 40, 60):
            print(f"  {times[i]:7.2f} {numeric[i]:.4f} {law[i]:.4f}")
assert max(scaled_errors) < 0.5
assert abs(scaled_errors[0] / scaled_errors[1] - 1) < 0.25

# A disturbance without mirror symmetry reaches the same amplitude
u0 = np.cos(theta) + 0.3 * np.sin(2 * theta) + 0.2 * np.cos(3 * theta)
u = evolve(u0, k, [100.0])[-1]
amp_general = 2 * abs(np.fft.rfft(u)[1]) / n_grid
assert abs(amp_general / coef[0] - 1) < 1e-4

drift = full_rhs(coef @ cosines, k).mean()
assert abs(drift / (k**2 * coef[0]**2 / 4) - 1) < 0.01
print(f"p=1.05: k = {k:.6f}, B = {coef[1]:.5f}, -A^2/48 = {-coef[0]**2/48:.5f}")
print(f"p=1.05: mean drift = {drift:.5f}, k^2 A^2/4 = {k**2*coef[0]**2/4:.5f}")


# Diffusion field in front of a curved step, lengths in x_s, speeds in V
def curved_step(q, g, height=0.01):
    """Return linear growth rate and effective coefficient of (slope^2)/2."""
    m = 8
    phase = np.pi * (np.arange(m) + 0.5) / m
    n = np.arange(m)
    decay = np.sqrt(1 + (n * q)**2)
    z = height * np.cos(phase)
    slope = -height * q * np.sin(phase)
    curvature = height * q**2 * np.cos(phase) / (1 + slope**2)**1.5
    vertical = np.exp(-np.outer(z, decay))
    basis = vertical * np.cos(np.outer(phase, n))
    weights = np.linalg.solve(basis, -1 + g * curvature)
    w_z = -(basis * decay) @ weights
    w_x = -(vertical * np.sin(np.outer(phase, n)) * (n * q)) @ weights
    speed = w_z - slope * w_x
    growth = 2 * np.mean(speed * np.cos(phase)) / height
    return growth, (speed.mean() - 1) / (q**2 * height**2 / 4)


def step_growth(q, g):
    root = np.sqrt(1 + q**2)
    return root - 1 - g * root * q**2


for q in (0.2, 0.5, 1.0):
    assert abs(curved_step(q, 0.4)[0] - step_growth(q, 0.4)) < 1e-4
assert abs(curved_step(0.1, 0.4)[1] - 1) < 0.02
q = 0.1
assert abs(step_growth(q, 0.4) - (0.1 * q**2 - (1/8 + 0.2) * q**4)) < 0.2 * q**6

# Rough parameters for step-flow growth on a hot surface
temperature = 1500.0      # K
stiffness = 0.4           # eV/nm
atom_area = 0.1           # nm^2
evaporation = 10.0        # monolayers/s
x_s = 1000.0              # nm
V = 7.5                   # nm/s
diffusivity = 1e9         # nm^2/s
kT = k_boltzmann * temperature / charge
capillary = atom_area * stiffness / kT
g = evaporation * capillary / V
a = V * x_s * (0.5 - g)
b = V * x_s**3 * (1/8 + g/2)
length, tau, height = np.sqrt(b / a), b / a**2, a / V
period = 2 * np.pi * p * length
wave = k / length
q = wave * x_s
saturated = np.sqrt(48 * s) * height
print(f"Inputs: T={temperature:.0f} K, stiffness={stiffness} eV/nm, "
      f"atom area={atom_area} nm^2")
print(f"Inputs: evaporation={evaporation:.0f} ML/s, x_s={x_s:.0f} nm, "
      f"V={V} nm/s, D={diffusivity:.0e} nm^2/s")
print(f"kT = {kT:.4f} eV, capillary length = {capillary:.4f} nm, g = {g:.4f}")
print(f"a = {a:.1f} nm^2/s, b = {b:.4e} nm^4/s")
print(f"scales: length {length:.1f} nm, time {tau:.1f} s, height {height:.2f} nm")
print(f"meander period = {period:.0f} nm, e-folding time = {tau/s/3600:.2f} h")
print(f"saturated amplitude: law {saturated:.1f} nm, "
      f"full equation {coef[0]*height:.1f} nm")

# Effects left out of the model
growth_full, nonlinear_factor = curved_step(q, g)
s_full = growth_full * V / x_s * tau
print(f"q = {q:.4f}; scaled growth rate: model {s:.4f}, "
      f"all gradients {s_full:.4f}")
print(f"slope-squared coefficient with all gradients / model = "
      f"{nonlinear_factor:.3f}")
max_slope = wave * saturated
print(f"largest slope = {max_slope:.4f}, slope^2/4 = {max_slope**2/4:.5f}")
thermal_square = 2 * kT / (stiffness * wave**2 * period)
capillary_rate = g * q**2 * np.sqrt(1 + q**2) * V / x_s
spread = np.sqrt(capillary_rate * thermal_square / (2 * s / tau))
print(f"thermal rms amplitude at equilibrium = {np.sqrt(thermal_square):.2f} nm")
print(f"linearised noise spread at saturation = {spread:.1f} nm, "
      f"relative {spread/saturated:.3f}")
print(f"V x_s/D = {V*x_s/diffusivity:.2e}")
print(f"excess deposition/evaporation = {V/(x_s*evaporation):.2e}")

# Linearised spread checked on the stationary density of the noisy cubic law
noise = 2 * s * 48 * s * 1e-3
grid = np.linspace(0, 2 * np.sqrt(48 * s), 20001)
exponent = (s * grid**2 / 2 - grid**4 / 192) / noise
density = np.exp(exponent - exponent.max())
mean = np.sum(grid * density) / np.sum(density)
variance = np.sum((grid - mean)**2 * density) / np.sum(density)
assert abs(variance / (noise / (2 * s)) - 1) < 0.02

print("verified")
```

It prints:

```
Steady states of the full equation (dimensionless)
p=1.050 s=0.084327 A=1.981545 sqrt(48s)=2.011889 (1-A^2/48s)/s=0.3550
p=1.020 s=0.037323 A=1.330564 sqrt(48s)=1.338477 (1-A^2/48s)/s=0.3159
p=1.005 s=0.009827 A=0.685796 sqrt(48s)=0.686801 (1-A^2/48s)/s=0.2976
p=1.001 s=0.001993 A=0.309207 sqrt(48s)=0.309297 (1-A^2/48s)/s=0.2928
predicted limit of last column 7/24 = 0.2917
p=1.005: slowest rate/(-2s) = 1.0013
p=1.05 cubic coefficient: measured -0.021196, formula -0.021195, -1/48 = -0.020833
k=1 quintic coefficient: measured -5.4717e-05, formula -5.4253e-05
p=1.050 largest time-course error/sqrt(48s) = 0.01504
p=1.05 time course: t, A full equation, A amplitude law
     0.00 0.2012 0.2012
    11.86 0.5299 0.5302
    23.72 1.1953 1.1995
    35.58 1.7847 1.8028
    47.43 1.9518 1.9793
    71.15 1.9810 2.0113
p=1.005 largest time-course error/sqrt(48s) = 0.00146
p=1.05: k = 0.952381, B = -0.09257, -A^2/48 = -0.08180
p=1.05: mean drift = 0.89816, k^2 A^2/4 = 0.89037
Inputs: T=1500 K, stiffness=0.4 eV/nm, atom area=0.1 nm^2
Inputs: evaporation=10 ML/s, x_s=1000 nm, V=7.5 nm/s, D=1e+09 nm^2/s
kT = 0.1293 eV, capillary length = 0.3095 nm, g = 0.4126
a = 655.5 nm^2/s, b = 2.4848e+09 nm^4/s
scales: length 1947.0 nm, time 5783.5 s, height 87.39 nm
meander period = 12845 nm, e-folding time = 19.05 h
saturated amplitude: law 175.8 nm, full equation 173.2 nm
q = 0.4891; scaled growth rate: model 0.0843, all gradients 0.1442
slope-squared coefficient with all gradients / model = 0.853
largest slope = 0.0860, slope^2/4 = 0.00185
thermal rms amplitude at equilibrium = 14.50 nm
linearised noise spread at saturation = 77.1 nm, relative 0.438
V x_s/D = 7.50e-06
excess deposition/evaporation = 7.50e-04
verified
```
